# Width and Energy of a 180° Ferroelectric Wall in Quartic Landau Theory: test program

```python
"""
Ferroelectric 180-degree wall in the symmetric quartic Landau model.
Free energy density: f = -(a/2) P^2 + (b/4) P^4 + (g/2) (dP/dx)^2
Result under test: the least-energy wall between -P0 and +P0 is
    P(x) = P0 tanh(x/delta),  P0 = sqrt(a/b),  delta = sqrt(2 g/a),
    sigma = (2 sqrt(2)/3) a^(3/2) g^(1/2) / b   (excess energy per area).
P: polarization (C/m^2); x: distance across the wall (m);
a (m/F), b (J m^5/C^4), g (m^3/F): positive coefficients.
All calculations use SI units; printed units are given with each number.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar
from scipy.special import erf

NM = 1e-9


def landau(P, a, b):
    return -a * P**2 / 2 + b * P**4 / 4


def sigma_formula(a, b, g):
    return 2 * np.sqrt(2) / 3 * a**1.5 * np.sqrt(g) / b


def chain_wall(a, b, g, d, bond_centred=False, half=8 * NM):
    """Relax an antisymmetric wall on planes a distance d apart.

    The start is a straight ramp; the tanh solution is not used.
    Returns total energy, gradient energy, positions, polarization.
    """
    n = int(round(half / d))
    p0 = np.sqrt(a / b)
    x = (np.arange(1, n + 1) - (0.5 if bond_centred else 0.0)) * d
    P = p0 * np.minimum(1.0, x / (half / 4))
    s = g / d**2
    link_diag = np.full(n, 2.0)
    if bond_centred:
        link_diag[0] = 3.0

    def residual(P):
        left = np.concatenate(([0.0], P[:-1]))
        right = np.concatenate((P[1:], [p0]))
        return s * (link_diag * P - left - right) - a * P + b * P**3

    for step in range(120):
        shift = 2 * a if step < 100 else 0.0   # damped, then Newton
        band = np.zeros((3, n))
        band[0, 1:] = -s
        band[2, :-1] = -s
        band[1] = s * link_diag - a + 3 * b * P**2 + shift
        P = P - solve_banded((1, 1), band, residual(P))
    assert np.max(np.abs(residual(P))) < 1e-8 * a * p0

    links = np.diff(np.concatenate((P, [p0])))
    centre = (2.0 if bond_centred else 1.0) * g * P[0]**2 / d
    gradient = g * np.sum(links**2) / d + centre
    well = 2 * d * np.sum(landau(P, a, b) - landau(p0, a, b))
    if not bond_centred:
        well += d * (landau(0.0, a, b) - landau(p0, a, b))
    return gradient + well, gradient, x, P


def energy_from_well(excess, p0, g):
    """Integral of sqrt(2 g W) dP between the two wells."""
    def integrand(P):
        return np.sqrt(2 * g * max(excess(P), 0.0))
    return 2 * quad(integrand, 0, p0, epsabs=0, epsrel=1e-9)[0]


# Symbolic check of the field equation and its first integral
A, B, G = sp.symbols("A B G", positive=True)
X = sp.symbols("X", real=True)
prof = sp.sqrt(A / B) * sp.tanh(X / sp.sqrt(2 * G / A))
field_eq = G * sp.diff(prof, X, 2) + A * prof - B * prof**3
first_int = (G * sp.diff(prof, X)**2 / 2 + A * prof**2 / 2
             - B * prof**4 / 4 - A**2 / (4 * B))
assert sp.simplify(sp.expand(field_eq)) == 0
assert sp.simplify(sp.expand(first_int)) == 0

# Round model parameters, rough regime of a strained PbTiO3 film;
# b is an effective value set by a and P0, not the film's own quartic term
P0 = 0.70
a = 7.0e8
g = 1.0e-10
b = a / P0**2
delta = np.sqrt(2 * g / a)
sigma = sigma_formula(a, b, g)


def excess(P):
    return landau(P, a, b) - landau(P0, a, b)


# Relaxed wall, with second-order convergence in the plane spacing
e_fine, grad_fine, x_fine, P_fine = chain_wall(a, b, g, 0.02 * NM)
e_half = chain_wall(a, b, g, 0.04 * NM)[0]
e_limit = (4 * e_fine - e_half) / 3
assert abs(e_limit / sigma - 1) < 1e-5
assert abs((e_half - sigma) / (e_fine - sigma) - 4) < 0.05
profile_error = np.max(np.abs(P_fine - P0 * np.tanh(x_fine / delta))) / P0
assert profile_error < 1e-3
assert abs(grad_fine / e_fine - 0.5) < 1e-3

# Energy integral over polarization
sigma_quad = energy_from_well(excess, P0, g)
assert abs(sigma_quad / sigma - 1) < 1e-7

# Scaling identity: a hundredfold smaller g, with plane spacing and
# half-length both cut tenfold, gives a tenfold cheaper wall.
# At a fixed plane spacing this ratio holds only in the continuum limit.
e_weak = chain_wall(a, b, g / 100, 0.002 * NM, half=0.8 * NM)[0]
assert abs(e_weak / e_fine - 0.1) < 1e-4


# Other wall shapes, each at its own best width, must cost more
def trial_energy(width_nm, shape, slope, reach):
    w = width_nm * NM

    def density(u):
        return w * (g / 2 * (P0 * slope(u) / w)**2 + excess(P0 * shape(u)))
    return 2 * quad(density, 0, reach, epsabs=0, epsrel=1e-9)[0]


ramp = minimize_scalar(trial_energy, bounds=(0.2, 5), method="bounded",
                       args=(lambda u: u, lambda u: 1.0, 1.0))
erf_wall = minimize_scalar(
    trial_energy, bounds=(0.2, 5), method="bounded",
    args=(erf, lambda u: 2 / np.sqrt(np.pi) * np.exp(-u * u), 7.0))
assert ramp.fun > sigma * 1.01
assert erf_wall.fun > sigma * (1 + 1e-5)

# Lattice discreteness: wall centred on a plane or between planes
cell = 0.39 * NM
e_site, _, _, P_site = chain_wall(a, b, g, cell)
e_bond = chain_wall(a, b, g, cell, bond_centred=True)[0]
barrier = abs(e_site - e_bond)


# Tricritical limit: quartic term zero, same P0 and same curvature 2a
def tricritical(P):
    return -a * P**2 / 4 + a * P**6 / (12 * P0**4)


h = 1e-3
curv = (tricritical(P0 + h) - 2 * tricritical(P0)
        + tricritical(P0 - h)) / h**2
assert abs(curv / (2 * a) - 1) < 1e-4
sigma_tri = energy_from_well(
    lambda P: tricritical(P) - tricritical(P0), P0, g)

# Strain along the polar axis frozen at its domain value in the wall
stiffness = 100e9
electrostriction = 0.09


def frozen_strain_excess(P):
    misfit = electrostriction * (P0**2 - P**2)
    return excess(P) + stiffness * misfit**2 / 2


sigma_strain = energy_from_well(frozen_strain_excess, P0, g)
b_strain = b + 2 * stiffness * electrostriction**2
a_strain = b_strain * P0**2
delta_strain = np.sqrt(2 * g / a_strain)
e_strain = chain_wall(a_strain, b_strain, g, 0.01 * NM)[0]
assert abs(e_strain / sigma_strain - 1) < 1e-3

# Heating: a proportional to Tc - T, with b and g fixed
Tc, T_room, T_hot = 900.0, 300.0, 400.0
a_hot = a * (Tc - T_hot) / (Tc - T_room)
sigma_hot = sigma_formula(a_hot, b, g)
delta_hot = np.sqrt(2 * g / a_hot)
e_hot = chain_wall(a_hot, b, g, 0.02 * NM)[0]
assert abs(e_hot / sigma_hot - 1) < 1e-3

# Imperfect screening by two shorted electrodes, in a wide domain
eps_background = 7.0
thickness = 50 * NM
screen = 0.01 * NM
k_film = 2 * screen / (const.epsilon_0
                       * (thickness + 2 * screen * eps_background))
P_film = np.sqrt((a - k_film) / b)
E_film = -k_film * P_film
D_film = P_film + const.epsilon_0 * eps_background * E_film
voltage = E_film * thickness + 2 * screen * D_film / const.epsilon_0
assert abs(voltage) < 1e-9 * abs(E_film * thickness)
assert abs(-a * P_film + b * P_film**3 - E_film) < 1e-8 * a * P0

# Same wall with P turned along x (tail-to-tail), unscreened:
# D = 0 adds k_charge P^2/2 to the energy
k_charge = 1 / (const.epsilon_0 * eps_background)
P_grid = np.linspace(-P0, P0, 2001)
charged_energy = landau(P_grid, a, b) + k_charge * P_grid**2 / 2
assert abs(P_grid[np.argmin(charged_energy)]) < 1e-12

to_mJ = 1e3
to_eV_nm2 = NM**2 / const.e
print("INPUTS (round, rough strained-PbTiO3 regime)")
print(f"P0 = {P0*100:.1f} uC/cm2")
print(f"a = {a:.3e} m/F")
print(f"g = {g:.3e} m^3/F")
print(f"b = a/P0^2 = {b:.4e} J m^5/C^4")
print("WALL")
print(f"1/(2 a eps0) = {1/(2*a*const.epsilon_0):.1f} (no unit)")
print(f"well depth W(0) = {excess(0.0)/1e6:.2f} MJ/m3")
print(f"delta = {delta/NM:.4f} nm")
print(f"full width 2 delta = {2*delta/NM:.3f} nm")
print(f"sigma, formula = {sigma*to_mJ:.3f} mJ/m2")
print(f"sigma, formula = {sigma*to_eV_nm2:.4f} eV/nm2")
print(f"sigma, integral over P = {sigma_quad*to_mJ:.3f} mJ/m2")
print(f"sigma, relaxed and extrapolated = {e_limit*to_mJ:.3f} mJ/m2")
print(f"largest profile error / P0 = {profile_error:.1e}")
print(f"gradient share of energy = {grad_fine/e_fine:.5f}")
print(f"energy ratio for g/100, grid scaled too = {e_weak/e_fine:.5f}")
print(f"best straight ramp = {ramp.fun*to_mJ:.3f} mJ/m2")
print(f"best error-function wall = {erf_wall.fun*to_mJ:.3f} mJ/m2")
print("LATTICE")
print(f"cell = {cell/NM:.2f} nm, cell/delta = {cell/delta:.3f}")
print(f"wall on a plane = {e_site*to_mJ:.4f} mJ/m2")
print(f"wall between planes = {e_bond*to_mJ:.4f} mJ/m2")
print(f"difference = {barrier*to_mJ:.2e} mJ/m2")
print(f"P one cell out, lattice = {P_site[0]*100:.2f} uC/cm2")
print(f"P one cell out, tanh = {P0*np.tanh(cell/delta)*100:.2f} uC/cm2")
print("OTHER NEGLECTED EFFECTS (rough inputs)")
print(f"tricritical sigma = {sigma_tri*to_mJ:.2f} mJ/m2")
print(f"tricritical change = {100*(sigma_tri/sigma-1):.1f} %")
print(f"stiffness K = {stiffness/1e9:.0f} GPa")
print(f"electrostriction Q = {electrostriction:.2f} m^4/C^2")
print(f"frozen-strain sigma = {sigma_strain*to_mJ:.2f} mJ/m2")
print(f"frozen-strain change = {100*(sigma_strain/sigma-1):.1f} %")
print(f"frozen-strain delta = {delta_strain/NM:.3f} nm")
print(f"Tc = {Tc:.0f} K, from {T_room:.0f} K to {T_hot:.0f} K")
print(f"hot sigma = {sigma_hot*to_mJ:.2f} mJ/m2")
print(f"hot change = {100*(sigma_hot/sigma-1):.1f} %")
print(f"hot delta = {delta_hot/NM:.4f} nm")
print(f"film thickness = {thickness/NM:.0f} nm")
print(f"screening length per electrode = {screen/NM:.3f} nm")
print(f"background permittivity = {eps_background:.1f} (no unit)")
print(f"depolarizing field = {abs(E_film)/1e8:.3f} MV/cm")
print(f"domain P with this field = {P_film*100:.2f} uC/cm2")
print(f"tail-to-tail stiffness / a = {k_charge/a:.1f}")
print(f"sigma per cell face = {sigma*cell**2/const.e:.4f} eV")
print(f"kT at {T_room:.0f} K = {const.k*T_room/const.e:.4f} eV")
print("PASS")
```

Output:

```
INPUTS (round, rough strained-PbTiO3 regime)
P0 = 70.0 uC/cm2
a = 7.000e+08 m/F
g = 1.000e-10 m^3/F
b = a/P0^2 = 1.4286e+09 J m^5/C^4
WALL
1/(2 a eps0) = 80.7 (no unit)
well depth W(0) = 85.75 MJ/m3
delta = 0.5345 nm
full width 2 delta = 1.069 nm
sigma, formula = 122.227 mJ/m2
sigma, formula = 0.7629 eV/nm2
sigma, integral over P = 122.227 mJ/m2
sigma, relaxed and extrapolated = 122.227 mJ/m2
largest profile error / P0 = 7.9e-05
gradient share of energy = 0.50005
energy ratio for g/100, grid scaled too = 0.10000
best straight ramp = 133.893 mJ/m2
best error-function wall = 122.559 mJ/m2
LATTICE
cell = 0.39 nm, cell/delta = 0.730
wall on a plane = 120.0252 mJ/m2
wall between planes = 119.6983 mJ/m2
difference = 3.27e-01 mJ/m2
P one cell out, lattice = 45.55 uC/cm2
P one cell out, tanh = 43.60 uC/cm2
OTHER NEGLECTED EFFECTS (rough inputs)
tricritical sigma = 104.55 mJ/m2
tricritical change = -14.5 %
stiffness K = 100 GPa
electrostriction Q = 0.09 m^4/C^2
frozen-strain sigma = 178.55 mJ/m2
frozen-strain change = 46.1 %
frozen-strain delta = 0.366 nm
Tc = 900 K, from 300 K to 400 K
hot sigma = 92.98 mJ/m2
hot change = -23.9 %
hot delta = 0.5855 nm
film thickness = 50 nm
screening length per electrode = 0.010 nm
background permittivity = 7.0 (no unit)
depolarizing field = 0.305 MV/cm
domain P with this field = 67.71 uC/cm2
tail-to-tail stiffness / a = 23.0
sigma per cell face = 0.1160 eV
kT at 300 K = 0.0259 eV
PASS
```
